**Isotropic sheet elasticity from a threefold axis**

The program tests that a threefold axis leaves two in-plane elastic constants, with sheet Young modulus $E=(C_{11}^2-C_{12}^2)/C_{11}$ and Poisson ratio $\nu=C_{12}/C_{11}$, where $C_{11}$ and $C_{12}$ are stiffnesses in N/m. It asserts how the anisotropy constants $D$ and $F$ change under rotation, and counts 6, 2, 4 and 2 free constants for two-, three-, four- and sixfold axes. A relaxed spring crystal without mirror lines is asserted to be isotropic, while a crystal with one displaced atom and a square crystal are asserted not to be. For $C_{11}=130$ N/m and $C_{12}=30$ N/m, rough values for monolayer MoS$_2$, the output gives $E=123.08$ N/m and $\nu=0.2308$. A honeycomb model with Morse bonds and angular forces, pulled in three directions, reproduces both values. At 5% strain its armchair and zigzag tensions differ by 1.4%, and the program asserts that this relative difference starts linearly in strain with sixfold symmetry. The harmonic ripple formula is compared with numerical integration; at 300 K, a bending stiffness of 10 eV and a tension of 0.1 N/m, it adds 8.2% to the area compliance, which is somewhat too much because the formula leaves out the coupling between ripples and stretching.

## Numerical verification

```python
"""
Result under test: a flat sheet with a threefold axis has isotropic linear
in-plane elasticity, with E = (C11^2 - C12^2)/C11 and nu = C12/C11.

Symbols: C is the 3x3 stiffness for strains (exx, eyy, 2 exy), in N/m.
t = exx + eyy, z = exx - eyy + 2i exy, and the energy per area is
W = K t^2/2 + G |z|^2/2 + Re(D t z*) + Re(F z*^2).
D and F are the two complex anisotropy constants.
alpha, beta: bond and angle force constants of a planar honeycomb model.
kappa: bending stiffness; sigma: equal biaxial tension.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

VOIGT = np.array([[0, 2], [2, 1]])


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])


def rotate_stiffness(C, angle):
    """Stiffness of the crystal after turning it by angle."""
    T = C[VOIGT[:, :, None, None], VOIGT[None, None, :, :]]
    R = rotation(angle)
    T = np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, T)
    pairs = [(0, 0), (1, 1), (0, 1)]
    return np.array([[T[p + q] for q in pairs] for p in pairs])


def anisotropy(C):
    D = (C[0, 0] - C[1, 1]) / 4 + 0.5j * (C[0, 2] + C[1, 2])
    F = ((C[0, 0] + C[1, 1] - 2 * C[0, 1] - 4 * C[2, 2]) / 16
         + 0.25j * (C[0, 2] - C[1, 2]))
    return D, F


# Phases of D and F under rotation, on a general stiffness matrix.
rng = np.random.default_rng(4)
M = rng.normal(size=(3, 3))
C_general = M @ M.T
D0, F0 = anisotropy(C_general)
for phi in (0.31, 1.2, 2 * np.pi / 3):
    D1, F1 = anisotropy(rotate_stiffness(C_general, phi))
    assert abs(D1 - D0 * np.exp(2j * phi)) < 1e-12
    assert abs(F1 - F0 * np.exp(4j * phi)) < 1e-12

# The decomposition reproduces the energy of an arbitrary strain.
exx, eyy, exy = 0.3, -0.7, 0.45
e_vec = np.array([exx, eyy, 2 * exy])
t_s, z_s = exx + eyy, exx - eyy + 2j * exy
G0 = C_general[2, 2] + 2 * F0.real
K0 = C_general[0, 1] + G0 + 2 * F0.real
W_parts = (K0 * t_s**2 / 2 + G0 * abs(z_s)**2 / 2
           + (D0 * t_s * np.conj(z_s)).real
           + (F0 * np.conj(z_s)**2).real)
assert abs(W_parts - e_vec @ C_general @ e_vec / 2) < 1e-12


def free_constants(fold):
    """Number of independent constants allowed by an n-fold axis."""
    columns = []
    for i in range(3):
        for j in range(i, 3):
            B = np.zeros((3, 3))
            B[i, j] = B[j, i] = 1.0
            columns.append((rotate_stiffness(B, 2 * np.pi / fold)
                            - B).ravel())
    return 6 - np.linalg.matrix_rank(np.array(columns).T, tol=1e-10)


counts = {n: free_constants(n) for n in (2, 3, 4, 6)}
assert counts == {2: 6, 3: 2, 4: 4, 6: 2}


def spring_crystal(atoms, cell):
    """Relaxed stiffness of a crystal of unstressed central springs."""
    n = len(atoms)
    H = np.zeros((2 * n + 3, 2 * n + 3))
    for i in range(n):
        for j in range(n):
            for p in range(-3, 4):
                for q in range(-3, 4):
                    d = atoms[j] + p * cell[0] + q * cell[1] - atoms[i]
                    r = np.hypot(*d)
                    if r < 1e-9 or r > 1.5:
                        continue
                    u = d / r
                    row = np.zeros(2 * n + 3)
                    row[2 * j:2 * j + 2] += u
                    row[2 * i:2 * i + 2] -= u
                    row[2 * n:] = r * np.array([u[0]**2, u[1]**2,
                                                u[0] * u[1]])
                    H += 0.5 * np.exp(-(r / 0.5)**2) * np.outer(row, row)
    m = 2 * n
    C = H[m:, m:] - H[m:, :m] @ np.linalg.pinv(H[:m, :m],
                                             rcond=1e-10) @ H[:m, m:]
    return C / abs(np.linalg.det(cell))


def relative_anisotropy(C):
    D, F = anisotropy(C)
    return (abs(D) + abs(F)) / C[0, 0]


hex_cell = np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
arm = 0.33 * np.array([np.cos(0.3), np.sin(0.3)])
chiral = np.array([[0.0, 0.0]]
                  + [rotation(2 * np.pi * k / 3) @ arm for k in range(3)])
C_chiral = spring_crystal(chiral, hex_cell)
shifted = chiral.copy()
shifted[0] += [0.08, 0.03]
C_shifted = spring_crystal(shifted, hex_cell)
C_square = spring_crystal(np.zeros((1, 2)), np.eye(2))
an_chiral, an_shifted, an_square = [
    relative_anisotropy(C) for C in (C_chiral, C_shifted, C_square)]
assert an_chiral < 1e-10
assert an_shifted > 1e-3 and an_square > 1e-3
# Relaxation removes the special central-force relation C12 = C66.
assert abs(C_chiral[0, 1] - C_chiral[2, 2]) > 1e-3 * C_chiral[0, 0]


def young_poisson(C11, C12):
    return (C11**2 - C12**2) / C11, C12 / C11


# Uniaxial stress in many directions, solved from the full stiffness.
E_f, nu_f = young_poisson(C_chiral[0, 0], C_chiral[0, 1])
for phi in np.linspace(0, np.pi, 13):
    c, s = np.cos(phi), np.sin(phi)
    strain = np.linalg.solve(C_chiral, [c * c, s * s, c * s])
    along = strain @ [c * c, s * s, c * s]
    across = strain @ [s * s, c * c, -c * s]
    assert abs(1 / along / E_f - 1) < 1e-9
    assert abs(-across / along - nu_f) < 1e-9

# For C11 > 0 the isotropic sheet is stable exactly when -1 < nu < 1.
for ratio in np.linspace(-1.45, 1.45, 30):
    C = np.array([[1, ratio, 0], [ratio, 1, 0], [0, 0, (1 - ratio) / 2]])
    assert (np.linalg.eigvalsh(C)[0] > 0) == (abs(ratio) < 1)

# Worked example: rough values typical of monolayer MoS2.
C11, C12 = 130.0, 30.0          # N/m
a_lat, thickness = 0.316, 0.65  # nm
K, G = (C11 + C12) / 2, (C11 - C12) / 2
E, nu = young_poisson(C11, C12)
assert abs(E - 4 * K * G / (K + G)) < 1e-10
assert abs(nu - (K - G) / (K + G)) < 1e-12

# Honeycomb stand-in: Morse bonds plus angular forces.
bond = a_lat / np.sqrt(3)
morse = 15.0                    # 1/nm
total = np.sqrt(3) * (C11 + C12)
product = (C11 - C12) / (4.5 * (C11 + C12))
beta = total * (1 - np.sqrt(1 - 4 * product)) / 2
alpha = total - beta
area = 1.5 * np.sqrt(3) * bond**2


def honeycomb(eps, x, angle):
    """Energy per area, tension and free-coordinate derivatives."""
    t, g, wx, wy = x
    th = 2 * np.pi * np.arange(3) / 3 - angle
    d = bond * np.column_stack([np.cos(th), np.sin(th)])
    r = d @ np.array([[1 + eps, g], [0, 1 + t]]).T + bond * np.array([wx, wy])
    length = np.hypot(r[:, 0], r[:, 1])
    ex = np.exp(-morse * (length - bond))
    energy = np.sum(alpha / (2 * morse**2) * (1 - ex)**2)
    force = (alpha / morse * (1 - ex) * ex / length)[:, None] * r
    for i, j in ((0, 1), (0, 2), (1, 2)):
        p = (r[i] @ r[j] + bond**2 / 2) / bond
        energy += beta * p**2 / 2
        force[i] += beta * p * r[j] / bond
        force[j] += beta * p * r[i] / bond
    tension = np.sum(force[:, 0] * d[:, 0]) / area
    rest = np.array([np.sum(force[:, 1] * d[:, 1]),
                     np.sum(force[:, 0] * d[:, 1]),
                     bond * np.sum(force[:, 0]),
                     bond * np.sum(force[:, 1])]) / area
    return energy / area, tension, rest


def pull(eps, angle):
    """Stretch along one direction with everything else relaxed."""
    x = np.array([-nu * eps, 0.0, 0.0, 0.0])
    h = 1e-5
    for _ in range(12):
        J = np.column_stack([
            (honeycomb(eps, x + h * v, angle)[2]
             - honeycomb(eps, x - h * v, angle)[2]) / (2 * h)
            for v in np.eye(4)])
        x = x - np.linalg.solve(J, honeycomb(eps, x, angle)[2])
    W, N, rest = honeycomb(eps, x, angle)
    assert np.max(np.abs(rest)) < 1e-9
    return W, N, x[0]


small = 1e-5
lattice_results = []
for degrees in (0, 11, 30):
    phi = np.radians(degrees)
    plus, minus = pull(small, phi), pull(-small, phi)
    E_lat = (plus[1] - minus[1]) / (2 * small)
    nu_lat = -(plus[2] - minus[2]) / (2 * small)
    assert abs(E_lat / E - 1) < 1e-6 and abs(nu_lat - nu) < 1e-6
    lattice_results.append((degrees, E_lat, nu_lat))

# The tension is the strain derivative of the relaxed energy.
step = 1e-4
slope = (pull(0.02 + step, 0.2)[0] - pull(0.02 - step, 0.2)[0]) / (2 * step)
assert abs(slope / pull(0.02, 0.2)[1] - 1) < 1e-5


def direction_difference(eps):
    """(Armchair minus zigzag tension) / mean tension."""
    n_arm, n_zig = pull(eps, 0.0)[1], pull(eps, np.pi / 6)[1]
    return 2 * (n_arm - n_zig) / (n_arm + n_zig)


# Sixfold period, and relative anisotropy starting linearly in strain.
assert abs(pull(0.03, 0.12)[1] - pull(0.03, 0.12 + np.pi / 3)[1]) < 1e-9
growth = direction_difference(0.002) / direction_difference(0.001)
assert abs(growth - 2) < 0.1
middle = pull(0.001, np.pi / 12)[1]
ends = (pull(0.001, 0.0)[1], pull(0.001, np.pi / 6)[1])
assert abs(middle - sum(ends) / 2) < 0.05 * abs(ends[0] - ends[1])

# Thermal ripples of a suspended sheet, harmonic estimate.
temperature, kappa_eV = 300.0, 10.0
kT, kappa = const.k * temperature, kappa_eV * const.e
q_max = np.pi / (a_lat * 1e-9)


def hidden_area(sigma):
    f = lambda y: kT * np.exp(2 * y) / (kappa * np.exp(2 * y) + sigma)
    return quad(f, np.log(1e5), np.log(q_max), epsabs=0,
                epsrel=1e-11, limit=300)[0] / (4 * np.pi)


ripple = []
for sigma in (0.1, 1.0):
    extra = kT / (8 * np.pi * kappa * sigma)
    ds = 1e-3 * sigma
    direct = -(hidden_area(sigma + ds) - hidden_area(sigma - ds)) / (2 * ds)
    # The short-wavelength cutoff, absent from the formula, costs < 2%.
    assert abs(direct / extra - 1) < 0.02
    ripple.append((sigma, extra, extra * K))

print("Constants left by 2-,3-,4-,6-fold axis:",
      *[int(counts[n]) for n in (2, 3, 4, 6)])
print("Chiral threefold spring crystal (model units):")
print(f"  C11 = {C_chiral[0, 0]:.5f}, C22 = {C_chiral[1, 1]:.5f}")
print(f"  C12 = {C_chiral[0, 1]:.5f}, C66 = {C_chiral[2, 2]:.5f}")
print(f"  (|D|+|F|)/C11, threefold: {an_chiral:.1e}")
print(f"  (|D|+|F|)/C11, one atom displaced: {an_shifted:.4f}")
print(f"  (|D|+|F|)/C11, square crystal: {an_square:.4f}")
print("Example, rough values typical of monolayer MoS2:")
print(f"  inputs C11 = {C11:.0f} N/m, C12 = {C12:.0f} N/m")
print(f"  K = {K:.1f} N/m, G = C66 = {G:.1f} N/m")
print(f"  sheet Young modulus E = {E:.2f} N/m")
print(f"  Poisson ratio nu = {nu:.4f}")
print(f"  3D relation C12/(C11+C12) would give {C12 / (C11 + C12):.4f}")
print(f"  nominal thickness = {thickness:.2f} nm")
print(f"  E/thickness = {E / thickness:.0f} GPa")
print(f"  tension at 1% strain, free edges = {0.01 * E:.3f} N/m")
print(f"  tension at 1% strain, fixed width = {0.01 * C11:.3f} N/m")
print(f"  transverse strain, free edges = {-nu:.3f} %")
print("Honeycomb stand-in:")
print(f"  lattice constant = {a_lat:.3f} nm, bond = {bond:.4f} nm")
print(f"  alpha = {alpha:.2f} N/m, beta = {beta:.2f} N/m")
print(f"  Morse parameter = {morse:.0f} 1/nm")
for degrees, E_lat, nu_lat in lattice_results:
    print(f"  pull {degrees:2d} deg from bond: E = {E_lat:.4f} N/m,"
          f" nu = {nu_lat:.5f}")
for eps in (0.01, 0.05):
    n_arm, n_zig = pull(eps, 0.0)[1], pull(eps, np.pi / 6)[1]
    print(f"  strain {100 * eps:.0f}%: armchair {n_arm:.4f} N/m,"
          f" zigzag {n_zig:.4f} N/m")
    print(f"    mean departure from E*strain ="
          f" {100 * ((n_arm + n_zig) / (2 * E * eps) - 1):.2f} %")
    print(f"    armchair-zigzag difference ="
          f" {100 * direction_difference(eps):.3f} %")
print(f"  difference ratio, strain 0.2% to 0.1% = {growth:.3f}")
print(f"Ripples: T = {temperature:.0f} K, kappa = {kappa_eV:.0f} eV")
print(f"  area compliance without ripples 1/K = {1 / K:.5f} m/N")
for sigma, extra, share in ripple:
    print(f"  tension {sigma:.1f} N/m: extra {extra:.2e} m/N,"
          f" {100 * share:.2f} % of 1/K")
print("checks complete")
```

Output:

```
Constants left by 2-,3-,4-,6-fold axis: 6 2 4 2
Chiral threefold spring crystal (model units):
  C11 = 0.69735, C22 = 0.69735
  C12 = 0.27566, C66 = 0.21084
  (|D|+|F|)/C11, threefold: 2.2e-16
  (|D|+|F|)/C11, one atom displaced: 0.0275
  (|D|+|F|)/C11, square crystal: 0.1183
Example, rough values typical of monolayer MoS2:
  inputs C11 = 130 N/m, C12 = 30 N/m
  K = 80.0 N/m, G = C66 = 50.0 N/m
  sheet Young modulus E = 123.08 N/m
  Poisson ratio nu = 0.2308
  3D relation C12/(C11+C12) would give 0.1875
  nominal thickness = 0.65 nm
  E/thickness = 189 GPa
  tension at 1% strain, free edges = 1.231 N/m
  tension at 1% strain, fixed width = 1.300 N/m
  transverse strain, free edges = -0.231 %
Honeycomb stand-in:
  lattice constant = 0.316 nm, bond = 0.1824 nm
  alpha = 230.94 N/m, beta = 46.19 N/m
  Morse parameter = 15 1/nm
  pull  0 deg from bond: E = 123.0769 N/m, nu = 0.23077
  pull 11 deg from bond: E = 123.0769 N/m, nu = 0.23077
  pull 30 deg from bond: E = 123.0769 N/m, nu = 0.23077
  strain 1%: armchair 1.2316 N/m, zigzag 1.2340 N/m
    mean departure from E*strain = 0.17 %
    armchair-zigzag difference = -0.197 %
  strain 5%: armchair 6.0940 N/m, zigzag 6.1827 N/m
    mean departure from E*strain = -0.25 %
    armchair-zigzag difference = -1.444 %
  difference ratio, strain 0.2% to 0.1% = 2.022
Ripples: T = 300 K, kappa = 10 eV
  area compliance without ripples 1/K = 0.01250 m/N
  tension 0.1 N/m: extra 1.03e-03 m/N, 8.23 % of 1/K
  tension 1.0 N/m: extra 1.03e-04 m/N, 0.82 % of 1/K
checks complete
```
